# Born Charge of GaAs from Its Zone-Centre Phonon Frequencies: a numerical check

```python
"""
Result under test, for a zincblende crystal with two atoms per primitive cell:
  |Z| = sqrt(eps0 * eps_inf * mu * Omega * (w_LO^2 - w_TO^2)) / e
Z: Born charge in units of e (cell dipole per displacement at zero macroscopic
field); eps_inf: clamped-ion relative permittivity; mu: reduced mass;
Omega = a^3/4: primitive-cell volume; w_LO, w_TO: angular frequencies of the
long-wave longitudinal and transverse optical modes.
The independent test is a lattice of charged polarizable points with Ewald sums.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

E, EPS0 = const.e, const.epsilon_0
TO_OMEGA = 2 * np.pi * const.c * 100       # rad/s per cm^-1

# GaAs input data
nu_to, nu_lo = 268.0, 292.0                # cm^-1
eps_inf = 10.9
a_ang = 5.653                              # angstrom
mass_ga, mass_as = 69.723, 74.9216         # atomic mass units
mu_u = mass_ga * mass_as / (mass_ga + mass_as)
mu = mu_u * const.atomic_mass
omega_cell = (a_ang * 1e-10) ** 3 / 4


def born_charge(nu_t, nu_l, eps, a=a_ang):
    """Born charge magnitude from wavenumbers in cm^-1 and a in angstrom."""
    volume = (a * 1e-10) ** 3 / 4
    split = (nu_l ** 2 - nu_t ** 2) * TO_OMEGA ** 2
    return np.sqrt(EPS0 * eps * mu * volume * split) / E


# ---- Microscopic lattice: lengths in a, dipole tensor in 1/(eps0*Omega) ----
primitive = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
cell_volume = abs(np.linalg.det(primitive))
sites = np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
integers = np.array(list(itertools.product(range(-4, 5), repeat=3)))
assert abs(cell_volume - 0.25) < 1e-12


def dipole_tensor(q, eta=2.8):
    """Ewald sum of -grad grad (1/r) for a dipole wave of wavevector q."""
    tensor = np.zeros((6, 6), complex)
    g_vectors = integers @ reciprocal
    k = g_vectors + q
    k2 = np.sum(k * k, axis=1)
    for i in range(2):
        for j in range(2):
            sep = sites[i] - sites[j]
            weight = np.exp(-k2 / (4 * eta ** 2) + 1j * (g_vectors @ sep)) / k2
            block = np.einsum('n,na,nb->ab', weight, k, k)
            r = integers @ primitive + sep
            dist = np.linalg.norm(r, axis=1)
            r, dist = r[dist > 1e-9], dist[dist > 1e-9]
            unit = r / dist[:, None]
            gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * dist) ** 2)
            first = -erfc(eta * dist) / dist ** 2 - gauss / dist
            second = (2 * erfc(eta * dist) / dist ** 3
                      + gauss * (2 / dist ** 2 + 2 * eta ** 2))
            phase = np.exp(-1j * (r @ q))
            near = (np.sum(phase * first / dist) * np.eye(3)
                    + np.einsum('n,na,nb->ab',
                                phase * (second - first / dist), unit, unit))
            block = block - cell_volume / (4 * np.pi) * near
            if i == j:
                own = 4 * eta ** 3 / (3 * np.sqrt(np.pi))
                block = block - cell_volume / (4 * np.pi) * own * np.eye(3)
            tensor[3 * i:3 * i + 3, 3 * j:3 * j + 3] = block
    return tensor


coulomb_k = E ** 2 / (EPS0 * omega_cell)   # N/m
spring = 175.0                             # N/m, round model value
polarizability = np.array([1.50, 0.78])    # in eps0*Omega, round model values
inverse_alpha = np.diag(np.repeat(1 / polarizability, 3))
spring_matrix = spring * np.kron([[1, -1], [-1, 1]], np.eye(3))
masses = np.repeat([mass_ga, mass_as], 3) * const.atomic_mass


def lattice_model(direction, bare_charge):
    """Frequencies from diagonalization; Z and permittivities from responses."""
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    t = np.cross(n, [0.3, -0.5, 0.9])
    t /= np.linalg.norm(t)
    T = dipole_tensor(1e-4 * n)
    Q = np.diag(np.repeat([bare_charge, -bare_charge], 3))
    stiff = T + inverse_alpha
    K = spring_matrix + coulomb_k * (
        Q @ T @ Q - Q @ T @ np.linalg.solve(stiff, T @ Q))
    D = K / np.sqrt(np.outer(masses, masses))
    eig = np.linalg.eigvalsh((D + D.conj().T) / 2)
    assert np.all(np.abs(eig[:3]) < 1e-6 * eig[3])
    nu = np.sqrt(eig[3:]) / TO_OMEGA

    def moved_dipole(site, axis):
        u = np.zeros(6)
        u[3 * site:3 * site + 3] = axis
        total = Q @ u - np.linalg.solve(stiff, T @ Q @ u)
        return (axis @ (total[:3] + total[3:])).real

    def clamped_response(axis):
        p = np.linalg.solve(stiff, np.tile(axis, 2))
        return (axis @ (p[:3] + p[3:])).real

    z_ga, z_as = moved_dipole(0, t), moved_dipole(1, t)
    eps_clamped = 1 + clamped_response(t)
    # the same constants must govern the longitudinal responses
    assert abs(1 - clamped_response(n) - 1 / eps_clamped) < 1e-6
    assert abs(moved_dipole(0, n) - z_ga / eps_clamped) < 1e-6
    assert abs(z_ga + z_as) < 1e-6
    # static response: the second sublattice pinned, the first one relaxed
    TQ = (T @ Q)[:, :3]
    corner = (Q @ T @ Q + spring_matrix / coulomb_k)[:3, :3]
    H = np.block([[stiff, TQ], [TQ.conj().T, corner]])
    x = np.linalg.solve(H, np.concatenate([t, t, bare_charge * t]))
    eps_static = 1 + (t @ (x[:3] + x[3:6] + bare_charge * x[6:])).real
    return nu, z_ga, eps_clamped, eps_static


T_a = dipole_tensor(np.array([1e-4, 0, 0]), 2.8)
T_b = dipole_tensor(np.array([1e-4, 0, 0]), 3.2)
assert np.max(np.abs(T_a - T_b)) < 1e-9    # independent of the Ewald split

model_charge = 0.5
worst = 0.0
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1], [1, 2, 4]):
    nu, z_model, eps_model, eps_model_static = lattice_model(
        direction, model_charge)
    assert abs(nu[0] - nu[1]) < 1e-4       # two degenerate TO modes
    z_found = born_charge(nu[0], nu[2], eps_model)
    worst = max(worst, abs(z_found - abs(z_model)))
    assert abs(z_found - abs(z_model)) < 1e-5
    assert abs(eps_model_static / eps_model - (nu[2] / nu[0]) ** 2) < 1e-5
nu_flip, z_flip, _, _ = lattice_model([1, 2, 4], -model_charge)
assert np.allclose(nu_flip, nu, atol=1e-5) and abs(z_flip + z_model) < 1e-6

# ---- GaAs result and macroscopic response ----
z = born_charge(nu_to, nu_lo, eps_inf)
assert abs(z - 2.2) < 0.05


def eps_oscillator(nu_value):
    gap = (nu_to ** 2 - nu_value ** 2) * TO_OMEGA ** 2
    return eps_inf + (z * E) ** 2 / (EPS0 * omega_cell * mu * gap)


zero = brentq(eps_oscillator, nu_to + 0.1, 2 * nu_lo)
assert abs(zero - nu_lo) < 1e-6
eps_static = eps_oscillator(0.0)
assert abs(eps_static - eps_inf * (nu_lo / nu_to) ** 2) < 1e-9

shift = 1e-12                             # relative displacement, m
polarization = z * E * shift / omega_cell
field = polarization / (EPS0 * eps_inf)
k_to = mu * (nu_to * TO_OMEGA) ** 2
k_lo = mu * (nu_lo * TO_OMEGA) ** 2
k_field = z * E * field / shift
assert abs(k_lo - k_to - k_field) < 1e-9 * k_lo

# ---- Sizes of neglected effects ----
z_low = born_charge(nu_to + 1, nu_lo - 1, eps_inf)
z_high = born_charge(nu_to - 1, nu_lo + 1, eps_inf)
z_eps = born_charge(nu_to, nu_lo, eps_inf + 0.1)
z_soft = born_charge(nu_to - 3, nu_lo - 3, eps_inf)
z_expand = born_charge(nu_to, nu_lo, eps_inf, a_ang * 1.001)
assert abs(z_soft - z) < 0.25 * min(z_high - z, z - z_low)

damping = 3.0                             # cm^-1


def eps_damped(v):
    return eps_inf * (1 + (nu_lo ** 2 - nu_to ** 2)
                      / (nu_to ** 2 - v ** 2 - 1j * damping * v))


peak_to = minimize_scalar(lambda v: -eps_damped(v).imag, method='bounded',
                          bounds=(nu_to - 5, nu_to + 5),
                          options={'xatol': 1e-7}).x
peak_lo = minimize_scalar(lambda v: (1 / eps_damped(v)).imag, method='bounded',
                          bounds=(nu_lo - 5, nu_lo + 5),
                          options={'xatol': 1e-7}).x
z_damped = born_charge(peak_to, peak_lo, eps_inf)

raman_q = 5e5                             # cm^-1, angular wavevector
light_nu = raman_q / (2 * np.pi)          # vacuum-light wavenumber, cm^-1
polariton = brentq(lambda v: eps_oscillator(v) * v ** 2 - light_nu ** 2,
                   1.0, nu_to * (1 - 1e-12))
z_retarded = born_charge(polariton, nu_lo, eps_inf)

electron_mass_ratio = 0.067
carrier_rows = []
for density_cm3 in (1e16, 1e17):
    plasma = np.sqrt(density_cm3 * 1e6 * E ** 2 / (
        EPS0 * eps_inf * electron_mass_ratio * const.m_e)) / TO_OMEGA
    upper = brentq(lambda v: eps_oscillator(v) - eps_inf * (plasma / v) ** 2,
                   nu_lo, 2000.0)
    total = nu_lo ** 2 + plasma ** 2
    root = np.sqrt((total + np.sqrt(total ** 2
                                    - 4 * (plasma * nu_to) ** 2)) / 2)
    assert abs(root - upper) < 1e-6
    carrier_rows.append((density_cm3, plasma, upper,
                         born_charge(nu_to, upper, eps_inf)))

print(f"TO, LO wavenumbers: {nu_to:.0f}, {nu_lo:.0f} cm^-1")
print(f"electronic permittivity: {eps_inf:.1f} (relative)")
print(f"lattice constant: {a_ang:.3f} angstrom")
print(f"Ga, As masses: {mass_ga:.3f}, {mass_as:.4f} u")
print(f"reduced mass: {mu_u:.4f} u = {mu:.4e} kg")
print(f"primitive-cell volume: {omega_cell*1e30:.3f} angstrom^3")
print(f"primitive-cell volume: {omega_cell:.4e} m^3")
print(f"angular frequency per cm^-1: {TO_OMEGA:.5e} rad/s")
print(f"difference of squares: {nu_lo**2-nu_to**2:.0f} cm^-2")
print(f"difference of squares: "
      f"{(nu_lo**2-nu_to**2)*TO_OMEGA**2:.4e} rad^2/s^2")
print(f"Born charge times e: {z*E:.4e} C")
print(f"BORN CHARGE MAGNITUDE: {z:.4f} e")
print(f"TO, LO force constants: {k_to:.2f}, {k_lo:.2f} N/m")
print(f"extra force constant from the field: {k_field:.2f} N/m")
print(f"relative displacement: {shift*1e12:.0f} pm")
print(f"ionic polarization Z e w/Omega: {polarization*100:.4f} uC/cm2")
print(f"longitudinal field magnitude: {field/1e8:.4f} MV/cm")
print(f"implied static permittivity: {eps_static:.3f} (relative)")
print(f"slip, cube volume a^3 used: {2*z:.3f} e")
print(f"slip, eps_inf omitted: {z/np.sqrt(eps_inf):.3f} e")
print(f"test lattice: bare charge {model_charge:.2f} e, "
      f"spring {spring:.0f} N/m")
print(f"test lattice: polarizabilities {polarizability[0]:.2f}, "
      f"{polarizability[1]:.2f} eps0*Omega")
print(f"test lattice: TO {nu[0]:.2f}, LO {nu[2]:.2f} cm^-1")
print(f"test lattice: eps_inf {eps_model:.3f}, "
      f"static {eps_model_static:.3f} (relative)")
print(f"test lattice: Born charge by response {z_model:.5f} e")
print(f"test lattice: Born charge by formula {z_found:.5f} e")
print(f"test lattice: largest error, 4 directions {worst:.1e} e")
print(f"Z, TO +1 and LO -1 cm^-1: {z_low:.3f} e")
print(f"Z, TO -1 and LO +1 cm^-1: {z_high:.3f} e")
print(f"Z, eps_inf +0.1: {z_eps:.4f} e")
print(f"Z, both modes -3 cm^-1: {z_soft:.4f} e")
print(f"Z, lattice constant +0.1 percent: {z_expand:.4f} e")
print(f"damping {damping:.0f} cm^-1: peak shifts TO {peak_to-nu_to:.4f}, "
      f"LO {peak_lo-nu_lo:.4f} cm^-1")
print(f"Z from damped peaks: {z_damped:.4f} e")
print(f"Raman wavevector: {raman_q:.0e} cm^-1 (angular)")
print(f"TO shift by retardation: {polariton-nu_to:.4f} cm^-1")
print(f"Z with retarded TO: {z_retarded:.4f} e")
print(f"electron mass for carriers: {electron_mass_ratio:.3f} m_e")
for density_cm3, plasma, upper, z_wrong in carrier_rows:
    print(f"n={density_cm3:.0e} cm^-3: plasma {plasma:.1f}, "
          f"upper mode {upper:.2f} cm^-1, false Z {z_wrong:.3f} e")
print("success")
```

It prints:

```
TO, LO wavenumbers: 268, 292 cm^-1
electronic permittivity: 10.9 (relative)
lattice constant: 5.653 angstrom
Ga, As masses: 69.723, 74.9216 u
reduced mass: 36.1144 u = 5.9969e-26 kg
primitive-cell volume: 45.162 angstrom^3
primitive-cell volume: 4.5162e-29 m^3
angular frequency per cm^-1: 1.88365e+11 rad/s
difference of squares: 13440 cm^-2
difference of squares: 4.7687e+26 rad^2/s^2
Born charge times e: 3.5305e-19 C
BORN CHARGE MAGNITUDE: 2.2036 e
TO, LO force constants: 152.83, 181.42 N/m
extra force constant from the field: 28.60 N/m
relative displacement: 1 pm
ionic polarization Z e w/Omega: 0.7817 uC/cm2
longitudinal field magnitude: 0.8100 MV/cm
implied static permittivity: 12.940 (relative)
slip, cube volume a^3 used: 4.407 e
slip, eps_inf omitted: 0.667 e
test lattice: bare charge 0.50 e, spring 175 N/m
test lattice: polarizabilities 1.50, 0.78 eps0*Omega
test lattice: TO 267.90, LO 290.24 cm^-1
test lattice: eps_inf 10.500, static 12.325 (relative)
test lattice: Born charge by response 2.08333 e
test lattice: Born charge by formula 2.08333 e
test lattice: largest error, 4 directions 3.6e-10 e
Z, TO +1 and LO -1 cm^-1: 2.110 e
Z, TO -1 and LO +1 cm^-1: 2.294 e
Z, eps_inf +0.1: 2.2137 e
Z, both modes -3 cm^-1: 2.1918 e
Z, lattice constant +0.1 percent: 2.2069 e
damping 3 cm^-1: peak shifts TO -0.0042, LO -0.0039 cm^-1
Z from damped peaks: 2.2036 e
Raman wavevector: 5e+05 cm^-1 (angular)
TO shift by retardation: -0.0031 cm^-1
Z with retarded TO: 2.2037 e
electron mass for carriers: 0.067 m_e
n=1e+16 cm^-3: plasma 35.0, upper mode 292.34 cm^-1, false Z 2.220 e
n=1e+17 cm^-3: plasma 110.8, upper mode 295.74 cm^-1, false Z 2.377 e
success
```
